# Linear and square-root laws of steady radiation-enhanced diffusion: a numerical check

```python
"""Radiation-enhanced diffusion in steady state.
Result under test: with pair production G and fixed sinks, the loss S of either
defect to sinks obeys G = (1+beta) S + S^2/Gx, and the diffusion enhancement is
proportional to S: linear in G where sinks dominate, square root where
recombination between excess defects does.
v, i      excess vacancy and interstitial concentrations (cm^-3)
kv, ki    sink strengths for vacancies and interstitials (cm^-2)
Gx        kv ki D_VAC D_INT / RECOMB, the crossover production rate (cm^-3 s^-1)
beta      weight of recombination with thermal-equilibrium partners
Material parameters are rough round values for silicon near 700 C. D_VAC is an
assumption: directly measured vacancy mobilities are orders of magnitude higher,
and a larger D_VAC raises Gx and so extends the linear regime.
"""
import numpy as np
from scipy.constants import e, k as k_B, sigma, zero_Celsius
from scipy.integrate import quad, solve_ivp

T = 700.0 + zero_Celsius              # K
KT = k_B * T / e                      # eV
D_INT, D_VAC = 1e-8, 1e-10            # cm^2/s
INT_EQ, VAC_EQ = 3e8, 3e10            # cm^-3
RADIUS = 0.5e-7                       # capture radius, cm
SITES = 5e22                          # lattice sites, cm^-3
PAIR_BINDING = 1.6                    # divacancy binding, eV
RECOMB = 4 * np.pi * RADIUS * (D_INT + D_VAC)   # cm^3/s
PAIR_FORM = 4 * np.pi * RADIUS * D_VAC          # divacancies formed / C_V^2
# two bond orientations per site in the diamond lattice (detailed balance)
PAIR_BREAK = PAIR_FORM * SITES / 2 * np.exp(-PAIR_BINDING / KT)
PAIR_CAPTURE = 4 * np.pi * RADIUS * D_INT       # divacancy + interstitial

YIELD = 1e-3                          # displaced pairs per proton per nm
SURVIVE = 0.1                         # fraction escaping immediate recombination
BEAM_KEV = 300.0
BORON_EQ = 1e-18                      # thermal boron diffusivity, cm^2/s
F_INT = 0.99                          # interstitial share of boron diffusion
ANNEAL = 600.0                        # s
WAFERS = {"rich": (1e10, 1.2e10), "poor": (1e9, 1.2e9)}


def production(current_uA):
    """Pairs per cm^3 and s for a beam current in uA/cm^2."""
    return current_uA * 1e-6 / e * YIELD * 1e7 * SURVIVE


def crossover(kv, ki):
    return kv * ki * D_VAC * D_INT / RECOMB


def closed_form(G, kv, ki, eq_scale=1.0):
    """Sink loss S and local exponent d ln S / d ln G from the quadratic."""
    beta = RECOMB * eq_scale * (INT_EQ / (kv * D_VAC) + VAC_EQ / (ki * D_INT))
    s = np.sqrt(1 + 4 * G / (crossover(kv, ki) * (1 + beta) ** 2))
    return 2 * G / ((1 + beta) * (1 + s)), (1 + s) / (2 * s)


def integrate(G, kv, ki, eq_scale=1.0, pairing=False):
    """Integrate the rate equations from equilibrium to the steady state.
    With pairing, divacancies are taken as immobile and grow no further."""
    ieq, veq = INT_EQ * eq_scale, VAC_EQ * eq_scale
    b = PAIR_FORM if pairing else 0.0
    lv, li = kv * D_VAC, ki * D_INT

    def rates(t, y):
        v, i, p = y
        V, I = veq + v, ieq + i
        rec = RECOMB * (I * V - ieq * veq)
        net = b * V * V - PAIR_BREAK * p
        cap = PAIR_CAPTURE * I * p
        return [G - rec - lv * v - 2 * net + cap,
                G - rec - li * i - cap, net - cap]

    def jacobian(t, y):
        v, i, p = y
        V, I = veq + v, ieq + i
        w = PAIR_CAPTURE
        return np.array([
            [-RECOMB * I - lv - 4 * b * V, -RECOMB * V + w * p,
             2 * PAIR_BREAK + w * I],
            [-RECOMB * I, -RECOMB * V - li - w * p, -w * I],
            [2 * b * V, -w * p, -PAIR_BREAK - w * I]])

    sol = solve_ivp(rates, (0, 1e4 / lv), [0.0, 0.0, 0.0], method="Radau",
                    jac=jacobian, rtol=1e-8, dense_output=True,
                    atol=1e-9 * G * np.array([1 / lv, 1 / li, 1 / lv]))
    assert sol.success
    assert np.max(np.abs(rates(0, sol.y[:, -1]))) < 1e-5 * G
    return sol


def sink_loss(G, kv, ki, **options):
    """Steady interstitial loss to sinks; checks that the vacancy loss equals it."""
    v, i, _ = integrate(G, kv, ki, **options).y[:, -1]
    assert abs(kv * D_VAC * v / (ki * D_INT * i) - 1) < 2e-5
    return ki * D_INT * i


def measured_exponent(G, kv, ki, **options):
    up = sink_loss(1.01 * G, kv, ki, **options)
    down = sink_loss(0.99 * G, kv, ki, **options)
    return np.log(up / down) / np.log(1.01 / 0.99)


def boron_diffusivity(S, kv, ki):
    return BORON_EQ * (1 + F_INT * S / (ki * D_INT * INT_EQ)
                       + (1 - F_INT) * S / (kv * D_VAC * VAC_EQ))


def settling_time(G, kv, ki, pairing):
    """Last time at which the interstitial excess is over 5 % off its end value."""
    sol = integrate(G, kv, ki, pairing=pairing)
    times = np.geomspace(1e-3, sol.t[-1], 4000)
    off = np.abs(sol.sol(times)[1] / sol.y[1, -1] - 1) > 0.05
    return times[np.nonzero(off)[0][-1]]


def surface_profile(gamma, kv, ki, start, depth_nm=3000.0, n=600):
    """Interstitial sink loss over G versus depth, perfect sink at the surface.
    gamma = G/Gx; thermal populations are negligible here."""
    h = depth_nm * 1e-7 / n
    lap = (np.diag(-2 * np.ones(n)) + np.diag(np.ones(n - 1), 1)
           + np.diag(np.ones(n - 1), -1)) / h ** 2
    lap[-1, -2] = 2 / h ** 2          # zero slope at the deep end
    y, z = np.full(n, start), np.full(n, start)
    one = np.eye(n)
    for _ in range(40):
        res = np.concatenate([lap @ y / kv - y - gamma * y * z + 1,
                              lap @ z / ki - z - gamma * y * z + 1])
        jac = np.block([[lap / kv - one - gamma * np.diag(z), -gamma * np.diag(y)],
                        [-gamma * np.diag(z), lap / ki - one - gamma * np.diag(y)]])
        step = np.linalg.solve(jac, -res)
        y, z = y + step[:n], z + step[n:]
        if np.max(np.abs(step)) < 1e-10:
            break
    else:
        raise AssertionError("depth profile did not converge")
    assert y.min() > 0 and z.min() > 0
    return h * 1e7 * np.arange(1, n + 1), z


# --- capture constant from the diffusion resistance around a sphere
resistance = quad(lambda x: 1 / (4 * np.pi * x * x), 1, np.inf)[0]
assert abs(RADIUS * (D_INT + D_VAC) / resistance / RECOMB - 1) < 1e-8

# --- quadratic root and exponent against integrated rate equations
G0 = production(0.1)
for kv, ki in WAFERS.values():
    for factor in (1e-3, 1.0, 1e3):
        S, n_formula = closed_form(factor * G0, kv, ki)
        assert abs(sink_loss(factor * G0, kv, ki) / S - 1) < 2e-5
        n_num = measured_exponent(factor * G0, kv, ki)
        assert abs(n_num - n_formula) < 3e-4
        assert abs(n_num - 1 / (2 - S / (factor * G0))) < 3e-4
    assert abs(measured_exponent(0.75 * crossover(kv, ki), kv, ki) - 0.75) < 3e-4

# --- the two limits, and the effect of doubling all sinks in each
rich, poor = WAFERS["rich"], WAFERS["poor"]
n_low = measured_exponent(1e-3 * G0, *rich)
n_high = measured_exponent(1e5 * G0, *poor)
assert abs(n_low - 1) < 0.01 and abs(n_high - 0.5) < 0.01


def doubling(G, kv, ki):
    """Ratio of interstitial excess after and before doubling both sinks."""
    return sink_loss(G, 2 * kv, 2 * ki) / 2 / sink_loss(G, kv, ki)


double_low, double_high = doubling(1e-3 * G0, *rich), doubling(1e5 * G0, *poor)
assert abs(double_low - 0.5) < 0.01 and abs(double_high - 1) < 0.01

# --- many thermal partners: recombination dominates, yet the law is linear
HOT = 1e7
S_hot = sink_loss(G0, *rich, eq_scale=HOT)
n_hot = measured_exponent(G0, *rich, eq_scale=HOT)
assert abs(S_hot / closed_form(G0, *rich, eq_scale=HOT)[0] - 1) < 1e-4
assert S_hot / G0 < 0.1 and abs(n_hot - 1) < 0.01

# --- dopant relation from the slow mode of substitutional atoms and two pairs


def slow_diffusivity(int_ratio, vac_ratio):
    gi, gv = 3e-6 * int_ratio, 1e-6 * vac_ratio      # pair formation rates
    ri, rv, di, dv, q2 = 1.0, 2.0, 1.0, 3.0, 1e-4    # release, hopping, q^2
    decay = np.array([[gi + gv, -ri, -rv],
                      [-gi, ri + q2 * di, 0], [-gv, 0, rv + q2 * dv]])
    return np.min(np.linalg.eigvals(decay).real) / q2


base = slow_diffusivity(1, 1)
share = slow_diffusivity(1, 0) / base
assert abs(slow_diffusivity(50, 20) / base
           / (50 * share + 20 * (1 - share)) - 1) < 1e-3

# --- pairing into immobile divacancies that grow no further keeps both limiting
# exponents and lowers the square-root prefactor; mobile ones can raise the
# interstitial excess instead
assert abs(measured_exponent(1e-3 * G0, *rich, pairing=True) - 1) < 0.01
n_pair_high = measured_exponent(1e5 * G0, *poor, pairing=True)
assert abs(n_pair_high - 0.5) < 0.01
pair_factor = (sink_loss(1e5 * G0, *poor, pairing=True)
               / sink_loss(1e5 * G0, *poor))
pair_formula = 1 / np.sqrt(1 + D_INT * poor[1] / ((D_INT + D_VAC) * poor[0]))
assert abs(pair_factor / pair_formula - 1) < 0.02

# --- depth solver against the exact profile without recombination
x, z = surface_profile(0.0, *rich, start=1.0)
root = np.sqrt(rich[1]) * 1e-7
exact = 1 - np.cosh(root * (x[-1] - x)) / np.cosh(root * x[-1])
assert np.max(np.abs(z - exact)) < 1e-3

# --- worked example
print(f"temperature {T:.2f} K, kT {KT:.5f} eV")
print(f"D_I {D_INT:.1e}, D_V {D_VAC:.1e} cm2/s")
print(f"C_I* {INT_EQ:.1e}, C_V* {VAC_EQ:.1e} cm-3")
print(f"capture radius {RADIUS*1e7:.2f} nm, R {RECOMB:.4e} cm3/s")
print(f"proton energy {BEAM_KEV:.0f} keV, yield {YIELD:.1e} pairs/nm")
print(f"surviving fraction {SURVIVE:.2f}, boron f {F_INT:.2f}")
print(f"thermal boron D {BORON_EQ:.1e} cm2/s, time {ANNEAL:.0f} s")
print(f"thermal boron spread {np.sqrt(2*BORON_EQ*ANNEAL)*1e7:.3f} nm")
print(f"G at 0.1 uA/cm2 {G0:.4e} cm-3 s-1")
for name, (kv, ki) in WAFERS.items():
    Gx = crossover(kv, ki)
    beta = RECOMB * (INT_EQ / (kv * D_VAC) + VAC_EQ / (ki * D_INT))
    print(f"[{name}] kV2 {kv:.1e}, kI2 {ki:.1e} cm-2, beta {beta:.2e}")
    print(f"[{name}] Gx {Gx:.4e} cm-3 s-1, "
          f"n=3/4 at {0.75*Gx/production(1.0):.4f} uA/cm2")
    for current in (0.01, 0.1, 1.0):
        G = production(current)
        S, n = closed_form(G, kv, ki)
        D = boron_diffusivity(S, kv, ki)
        print(f"[{name}] {current:.2f} uA/cm2: S/G {S/G:.4f}, n {n:.4f}, "
              f"D {D:.3e} cm2/s, spread {np.sqrt(2*D*ANNEAL)*1e7:.1f} nm")
    S, n = closed_form(G0, kv, ki)
    v, i = S / (kv * D_VAC), S / (ki * D_INT)
    print(f"[{name}] at 0.1 uA/cm2: S {S:.4e} cm-3 s-1")
    print(f"[{name}] excess V {v:.3e}, I {i:.3e} cm-3, I/I* {i/INT_EQ:.3e}")
    S_pair = sink_loss(G0, kv, ki, pairing=True)
    n_pair = measured_exponent(G0, kv, ki, pairing=True)
    print(f"[{name}] V pairing: S change {100*(S_pair/S-1):.1f} %, n {n_pair:.4f}")
    print(f"[{name}] I pairing loss / sink loss "
          f"{100*2*PAIR_CAPTURE*i*i/S:.3f} %")
    x, z = surface_profile(G0 / crossover(kv, ki), kv, ki, start=S / G0)
    at_marker = np.interp(1000.0, x, z) / (S / G0) - 1
    print(f"[{name}] surface changes I excess at 1000 nm by {100*at_marker:.3f} %")
    print(f"[{name}] settling {settling_time(G0, kv, ki, False):.1f} s, "
          f"with V pairs {settling_time(G0, kv, ki, True):.1f} s")
D_rich = boron_diffusivity(closed_form(G0, *rich)[0], *rich)
D_poor = boron_diffusivity(closed_form(G0, *poor)[0], *poor)
print(f"D poor / D rich at 0.1 uA/cm2: {D_poor/D_rich:.3f}")
print(f"limit exponents from rate equations: {n_low:.4f}, {n_high:.4f}")
print(f"I excess ratio on doubling sinks: {double_low:.4f}, {double_high:.4f}")
print(f"thermal-partner test (C* x {HOT:.0e}): S/G {S_hot/G0:.4f}, n {n_hot:.4f}")
print(f"V-pair high-G factor: {pair_factor:.4f}, formula {pair_formula:.4f}")
print(f"V-pair high-G exponent {n_pair_high:.4f}")
print(f"V-pair binding {PAIR_BINDING:.1f} eV, breakup {PAIR_BREAK:.3e} s-1")
EMISSIVITY, PREFACTOR_EV = 0.7, -1.5  # rough; activation of D_B*/(D_I C_I*)
print(f"emissivity {EMISSIVITY:.1f}, boron prefactor slope {PREFACTOR_EV:.1f} eV")
for current in (0.1, 1.0):
    power = current * 1e-6 * BEAM_KEV * 1e3          # W/cm^2
    rise = (T ** 4 + power * 1e4 / (2 * EMISSIVITY * sigma)) ** 0.25 - T
    shift = np.exp(-PREFACTOR_EV * e / k_B * (1 / (T + rise) - 1 / T)) - 1
    print(f"beam {current:.1f} uA/cm2: {power:.3f} W/cm2, rise {rise:.2f} K, "
          f"prefactor {100*shift:.1f} %")
print("every check passed")
```

Running it gives:

```
temperature 973.15 K, kT 0.08386 eV
D_I 1.0e-08, D_V 1.0e-10 cm2/s
C_I* 3.0e+08, C_V* 3.0e+10 cm-3
capture radius 0.50 nm, R 6.3460e-15 cm3/s
proton energy 300 keV, yield 1.0e-03 pairs/nm
surviving fraction 0.10, boron f 0.99
thermal boron D 1.0e-18 cm2/s, time 600 s
thermal boron spread 0.346 nm
G at 0.1 uA/cm2 6.2415e+14 cm-3 s-1
[rich] kV2 1.0e+10, kI2 1.2e+10 cm-2, beta 3.49e-06
[rich] Gx 1.8909e+16 cm-3 s-1, n=3/4 at 2.2722 uA/cm2
[rich] 0.01 uA/cm2: S/G 0.9967, n 0.9967, D 1.733e-15 cm2/s, spread 14.4 nm
[rich] 0.10 uA/cm2: S/G 0.9690, n 0.9699, D 1.683e-14 cm2/s, spread 44.9 nm
[rich] 1.00 uA/cm2: S/G 0.7926, n 0.8282, D 1.377e-13 cm2/s, spread 128.5 nm
[rich] at 0.1 uA/cm2: S 6.0480e+14 cm-3 s-1
[rich] excess V 6.048e+14, I 5.040e+12 cm-3, I/I* 1.680e+04
[rich] V pairing: S change -2.7 %, n 0.9410
[rich] I pairing loss / sink loss 0.053 %
[rich] surface changes I excess at 1000 nm by -0.001 %
[rich] settling 0.0 s, with V pairs 0.4 s
[poor] kV2 1.0e+09, kI2 1.2e+09 cm-2, beta 3.49e-05
[poor] Gx 1.8909e+14 cm-3 s-1, n=3/4 at 0.0227 uA/cm2
[poor] 0.01 uA/cm2: S/G 0.7926, n 0.8283, D 1.377e-14 cm2/s, spread 40.7 nm
[poor] 0.10 uA/cm2: S/G 0.4194, n 0.6327, D 7.286e-14 cm2/s, spread 93.5 nm
[poor] 1.00 uA/cm2: S/G 0.1596, n 0.5434, D 2.772e-13 cm2/s, spread 182.4 nm
[poor] at 0.1 uA/cm2: S 2.6177e+14 cm-3 s-1
[poor] excess V 2.618e+15, I 2.181e+13 cm-3, I/I* 7.271e+04
[poor] V pairing: S change -25.0 %, n 0.5841
[poor] I pairing loss / sink loss 2.284 %
[poor] surface changes I excess at 1000 nm by 0.251 %
[poor] settling 14.3 s, with V pairs 75.0 s
D poor / D rich at 0.1 uA/cm2: 4.328
limit exponents from rate equations: 1.0000, 0.5004
I excess ratio on doubling sinks: 0.5000, 0.9991
thermal-partner test (C* x 1e+07): S/G 0.0279, n 1.0000
V-pair high-G factor: 0.6763, formula 0.6760
V-pair high-G exponent 0.5003
V-pair binding 1.6 eV, breakup 8.128e-03 s-1
emissivity 0.7, boron prefactor slope -1.5 eV
beam 0.1 uA/cm2: 0.030 W/cm2, rise 1.02 K, prefactor -1.9 %
beam 1.0 uA/cm2: 0.300 W/cm2, rise 10.09 K, prefactor -16.8 %
every check passed
```
